# Negative adsorption energy does not guarantee high precursor coverage during growth: verification in Python

```python
"""Equilibrium coverage of a reversibly adsorbed precursor.

Result under test: theta = 1/(1 + exp(dG/kT)), dG = E + F_vib - mu(T,p).
A negative adsorption energy E can therefore coexist with theta << 1.
E: electronic adsorption energy; F_vib: free energy of six surface modes;
mu: ideal-gas chemical potential (translation and spherical-top rotation).
Rydberg units: energy Ry, length bohr, hbar = 1, electron mass = 1/2.
Masses are entered in electron masses, pressures in Pa, rates in 1/s.
Sites are independent; internal molecular vibrations cancel.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

RY_J = const.physical_constants["Rydberg constant times hc in J"][0]
BOHR = const.physical_constants["Bohr radius"][0]
KB = const.k / RY_J
PA = BOHR**3 / RY_J
RY_EV = RY_J / const.e

MASS = 2.0e5
B_ROT = 5.0e-7
MODES = np.array([4e-4, 4e-4, 1e-3, 6e-4, 6e-4, 6e-4])
E_ADS = -0.08
T0, P0, P_BAR = 500.0, 1.0, 1.0e5
SITE_AREA = 100.0
K_REACT = 1.0e4


def wavelength(T):
    return np.sqrt(4 * np.pi / (MASS * KB * T))


def log_translation(T, p):
    return np.log(KB * T / (p * PA * wavelength(T)**3))


def log_rotation(T):
    return 0.5 * np.log(np.pi) + 1.5 * np.log(KB * T / B_ROT)


def mu_gas(T, p):
    return -KB * T * (log_translation(T, p) + log_rotation(T))


def f_vib(T):
    return np.sum(MODES / 2 + KB * T * np.log(-np.expm1(-MODES / (KB * T))))


def u_vib(T):
    return np.sum(MODES / 2 + MODES / np.expm1(MODES / (KB * T)))


def delta_g(T, p):
    return E_ADS + f_vib(T) - mu_gas(T, p)


def coverage(T, p):
    return 1 / (1 + np.exp(delta_g(T, p) / (KB * T)))


def delta_h(T):
    return E_ADS + u_vib(T) - 4 * KB * T


def closed_system(T, p_start, sites=200, molecules=100000):
    """Mean site filling and final gas pressure from explicit level sums."""
    kT = KB * T
    box = 2.0e4
    n = np.arange(1, 1500001)
    z_line = np.exp(-(np.pi * n / box)**2 / (MASS * kT)).sum()
    j = np.arange(0, 2000)
    z_rot = ((2 * j + 1.0)**2 * np.exp(-B_ROT * j * (j + 1) / kT)).sum()
    v = np.arange(0, 3000)
    log_z_site = -E_ADS / kT
    for w in MODES:
        log_z_site += np.log(np.exp(-w * (v + 0.5) / kT).sum())
    volume = molecules * kT / (p_start * PA)
    log_z_gas = 3 * np.log(z_line / box) + np.log(volume * z_rot)
    occ = np.arange(sites + 1)
    logw = (gammaln(sites + 1) - gammaln(occ + 1) - gammaln(sites - occ + 1)
            + occ * log_z_site + (molecules - occ) * log_z_gas
            - gammaln(molecules - occ + 1))
    mean = np.sum(occ * np.exp(logw - logsumexp(logw)))
    return mean / sites, (molecules - mean) * kT / volume / PA


kT = KB * T0
dG = delta_g(T0, P0)
theta_eq = coverage(T0, P0)
p_half = P0 * np.exp(dG / kT)
T_half = brentq(lambda T: delta_g(T, P0), 200, 800)
E_half = mu_gas(T0, P0) - f_vib(T0)

# Coverage against a closed system that uses no chemical potential
for T, p in [(T0, P0), (T0, p_half), (T0, P_BAR), (T_half, P0), (300.0, P0)]:
    filling, p_final = closed_system(T, p)
    assert abs(filling / coverage(T, p_final) - 1) < 3e-4
    if (T, p) == (T0, P0):
        filling_example = filling
assert E_ADS + MODES.sum() / 2 < 0 < dG and theta_eq < 0.5
assert delta_g(T0, P_BAR) < 0

# Enthalpy and entropy: derivative of the free energy at fixed pressure
step = 0.05
dS = -(delta_g(T0 + step, P0) - delta_g(T0 - step, P0)) / (2 * step)
assert abs(delta_h(T0) - T0 * dS - dG) < 1e-8
temperatures = np.linspace(200, 1000, 161)
assert all(delta_h(T) < 0 for T in temperatures)
log_odds = np.array([-delta_g(T, P0) / (KB * T) for T in temperatures])
assert np.all(np.diff(log_odds) < 0)

# Impingement rate per site against an integral over normal velocities
mass_kg = MASS * const.m_e
area_m2 = SITE_AREA * BOHR**2
k_ads = P0 * area_m2 / np.sqrt(2 * np.pi * mass_kg * const.k * T0)
speed = np.sqrt(const.k * T0 / mass_kg)
integral = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                0, 12)[0]
k_ads_direct = P0 / (const.k * T0) * area_m2 * speed * integral
assert abs(k_ads / k_ads_direct - 1) < 1e-8

# Pulse with irreversible product formation; state = (precursor, empty)
k_des = k_ads * np.exp(dG / kT)
rates = np.array([[-(k_des + K_REACT), k_ads], [k_des, -k_ads]])


def pulse(t):
    theta, empty = expm(rates * t) @ np.array([0.0, 1.0])
    return theta, 1 - theta - empty


times = np.concatenate([np.logspace(-9, 0, 60), [2.0, 3.0, 5.0]])
history = np.array([pulse(t) for t in times])
assert history[:, 0].max() < theta_eq
quasi = 1 - np.exp(-K_REACT * theta_eq * times)
assert np.max(np.abs(history[:, 1] - quasi)) < 1e-3
assert history[-1, 1] > 0.99

print(f"Molecular mass: {MASS:.0f} electron masses")
print(f"Rotational constant B: {B_ROT:.1e} Ry")
print("Surface mode quanta:", " ".join(f"{w:.4f}" for w in MODES), "Ry")
print(f"Adsorption energy E: {E_ADS:.4f} Ry = {E_ADS*RY_EV:.3f} eV")
print(f"Zero-point energy of surface modes: {MODES.sum()/2:.5f} Ry")
print(f"Temperature: {T0:.0f} K; pressure: {P0:.0f} Pa")
print(f"kT: {kT:.6f} Ry")
print(f"Thermal wavelength: {wavelength(T0):.5f} bohr")
print(f"ln(kT/(p lambda^3)): {log_translation(T0, P0):.3f}")
print(f"ln(q_rot): {log_rotation(T0):.3f}")
print(f"Gas chemical potential mu: {mu_gas(T0, P0):.5f} Ry")
print(f"Surface vibrational free energy F_vib: {f_vib(T0):.5f} Ry")
print(f"Surface vibrational energy U_vib: {u_vib(T0):.5f} Ry")
print(f"dG at 1 Pa: {dG:.5f} Ry = {dG*RY_EV:.3f} eV")
print(f"dH: {delta_h(T0):.5f} Ry")
print(f"-T dS at 1 Pa: {-T0*dS:.5f} Ry")
print(f"dS/k at 1 Pa: {dS/KB:.3f}")
print(f"dG at 1 bar: {delta_g(T0, P_BAR):.5f} Ry")
print(f"-T dS at 1 bar: {delta_g(T0, P_BAR)-delta_h(T0):.5f} Ry")
print(f"kT ln(1 bar / 1 Pa): {kT*np.log(P_BAR/P0):.5f} Ry")
print(f"Energy-only factor exp(-E/kT): {np.exp(-E_ADS/kT):.3e}")
print(f"True odds exp(-dG/kT): {np.exp(-dG/kT):.3e}")
print(f"Equilibrium coverage at 1 Pa: {theta_eq:.3e}")
print(f"Closed-system coverage at 1 Pa: {filling_example:.3e}")
print(f"Half-filling pressure at 500 K: {p_half:.0f} Pa")
print(f"Half-filling temperature at 1 Pa: {T_half:.1f} K")
print(f"E for half filling, 500 K, 1 Pa: {E_half:.5f} Ry"
      f" = {E_half*RY_EV:.3f} eV")
for T in (300.0, 400.0, 600.0):
    print(f"Coverage at {T:.0f} K, 1 Pa: {coverage(T, P0):.4g}")
for p in (1e3, P_BAR):
    print(f"Coverage at 500 K, {p:.0f} Pa: {coverage(T0, p):.4f}")
print(f"Site area: {SITE_AREA:.0f} bohr^2")
print(f"Impingement rate per site a: {k_ads:.1f} 1/s")
print(f"Desorption rate d: {k_des:.3e} 1/s")
print(f"Reaction rate r: {K_REACT:.1e} 1/s")
print(f"Product formation rate r*theta_eq: {K_REACT*theta_eq:.3f} 1/s")
print(f"Largest sampled precursor coverage: {history[:, 0].max():.3e}")
for t in (1.0, 3.0, 5.0):
    theta_t, product_t = pulse(t)
    print(f"After {t:.0f} s: precursor {theta_t:.2e},"
          f" product {product_t:.4f}")
print("verified")
```

Printed output:

```
Molecular mass: 200000 electron masses
Rotational constant B: 5.0e-07 Ry
Surface mode quanta: 0.0004 0.0004 0.0010 0.0006 0.0006 0.0006 Ry
Adsorption energy E: -0.0800 Ry = -1.088 eV
Zero-point energy of surface modes: 0.00180 Ry
Temperature: 500 K; pressure: 1 Pa
kT: 0.003167 Ry
Thermal wavelength: 0.14086 bohr
ln(kT/(p lambda^3)): 30.445
ln(q_rot): 13.703
Gas chemical potential mu: -0.13981 Ry
Surface vibrational free energy F_vib: -0.03253 Ry
Surface vibrational energy U_vib: 0.01906 Ry
dG at 1 Pa: 0.02728 Ry = 0.371 eV
dH: -0.07360 Ry
-T dS at 1 Pa: 0.10088 Ry
dS/k at 1 Pa: -31.856
dG at 1 bar: -0.00918 Ry
-T dS at 1 bar: 0.06442 Ry
kT ln(1 bar / 1 Pa): 0.03646 Ry
Energy-only factor exp(-E/kT): 9.357e+10
True odds exp(-dG/kT): 1.816e-04
Equilibrium coverage at 1 Pa: 1.815e-04
Closed-system coverage at 1 Pa: 1.815e-04
Half-filling pressure at 500 K: 5508 Pa
Half-filling temperature at 1 Pa: 366.0 K
E for half filling, 500 K, 1 Pa: -0.10728 Ry = -1.460 eV
Coverage at 300 K, 1 Pa: 0.9992
Coverage at 400 K, 1 Pa: 0.06007
Coverage at 600 K, 1 Pa: 3.892e-06
Coverage at 500 K, 1000 Pa: 0.1537
Coverage at 500 K, 100000 Pa: 0.9478
Site area: 100 bohr^2
Impingement rate per site a: 3150.1 1/s
Desorption rate d: 1.735e+07 1/s
Reaction rate r: 1.0e+04 1/s
Product formation rate r*theta_eq: 1.815 1/s
Largest sampled precursor coverage: 1.814e-04
After 1 s: precursor 2.96e-05, product 0.8370
After 3 s: precursor 7.85e-07, product 0.9957
After 5 s: precursor 2.09e-08, product 0.9999
verified
```
